# Velocity Verlet for a 7.5 THz vibration: stability limit and frequency error: test program

```python
"""Velocity Verlet applied to a harmonic vibration x'' = -omega^2 x.

Result under test, with step h and z = omega*h:
  motion is bounded for 0 < z < 2, so the limit is h = 1/(pi*f);
  the computed angular frequency is (2/h)*arcsin(z/2), too high by a
  fraction of about z^2/24 when z is small.
Symbols: f frequency, omega = 2*pi*f, x displacement, v velocity.
Times are in fs and frequencies in THz (1 THz = 0.001 per fs).
A single Morse bond of assumed depth illustrates anharmonicity; it does not
size the shift in a real material, and its shift depends strongly on the depth.
Quantum statistics give the mean energy of a harmonic mode.
"""
import math
import numpy as np
from scipy import constants as const

f_thz = 7.5
step_fs = 2.0
temperature = 600.0      # K, fast crystallization of phase-change tellurides
bond_depth_ev = 2.0      # eV, round model value
omega = 2 * math.pi * f_thz * 1e-3   # rad/fs


def verlet_step(x, v, h, acceleration):
    a_old = acceleration(x)
    x_new = x + h * v + 0.5 * h * h * a_old
    v_new = v + 0.5 * h * (a_old + acceleration(x_new))
    return x_new, v_new


def harmonic(x):
    return -omega**2 * x


def measured_frequency(acceleration, v_start, h, total=4.0e5):
    """Frequency (THz) from upward zero crossings, and last crossing time."""
    x, v, a = 0.0, v_start, acceleration(0.0)
    count, last = 0, 0.0
    for n in range(int(total / h)):
        x_new = x + h * v + 0.5 * h * h * a
        a_new = acceleration(x_new)
        v += 0.5 * h * (a + a_new)
        if x < 0 <= x_new:
            count += 1
            last = (n + x / (x - x_new)) * h
        x, a = x_new, a_new
    return 1e3 * count / last, last


# Stability limit: bisection on the propagator built from two unit starts
def spectral_radius(h):
    col_x = verlet_step(1.0, 0.0, h, harmonic)
    col_v = verlet_step(0.0, omega, h, harmonic)
    matrix = np.array([[col_x[0], col_v[0]],
                       [col_x[1] / omega, col_v[1] / omega]])
    assert abs(np.linalg.det(matrix) - 1) < 1e-10
    return max(abs(np.linalg.eigvals(matrix)))


low, high = 20.0, 80.0
for _ in range(60):
    middle = 0.5 * (low + high)
    if spectral_radius(middle) > 1 + 1e-6:
        high = middle
    else:
        low = middle
limit_found = 0.5 * (low + high)
limit_formula = 1e3 / (math.pi * f_thz)
assert abs(limit_found - limit_formula) < 1e-6

# Exactly at the limit (omega = 2, h = 1): linear growth |x_n| = n*h*v
x, v = 0.0, 1.0
for _ in range(100):
    x, v = verlet_step(x, v, 1.0, lambda q: -4.0 * q)
growth_at_limit = abs(x)
assert abs(growth_at_limit - 100.0) < 1e-9

# Frequency error: trajectories against the arcsine formula.
# Linear interpolation places the last crossing within 0.2 step.
rows = []
for h in (1.0, 2.0, 4.0, 30.0, 40.0):
    f_run, last = measured_frequency(harmonic, omega, h)
    error_run = f_run / f_thz - 1
    error_formula = 2 * math.asin(omega * h / 2) / (omega * h) - 1
    assert abs(error_run - error_formula) < 2 * 0.2 * h / last
    rows.append((h, error_run, error_formula))
z = omega * step_fs
error_run_2fs, error_2fs = rows[1][1], rows[1][2]
error_leading = z**2 / 24
error_second = 3 * z**4 / 640
assert abs(error_run_2fs / error_leading - 1) < 0.01
assert abs(error_2fs - error_leading - error_second) < 1e-8

# Energy: bounded swing z^2/4 at 2 fs; conserved quantity at 2 and 40 fs
for h in (step_fs, 40.0):
    x, v = 1.0, 0.0
    energies, invariants = [], []
    for _ in range(5000):
        energies.append(x * x + (v / omega)**2)
        invariants.append((v / omega)**2 + (1 - (omega * h)**2 / 4) * x * x)
        x, v = verlet_step(x, v, h, harmonic)
    assert max(invariants) - min(invariants) < 1e-9
    if h == step_fs:
        swing = (max(energies) - min(energies)) / max(energies)
assert abs(swing / (z**2 / 4) - 1) < 1e-3

# Ring of 8 atoms with alternating masses: the fastest mode sets the limit
masses = np.array([1.0, 1.75] * 4)
springs = 2 * np.eye(8) - np.roll(np.eye(8), 1, 0) - np.roll(np.eye(8), -1, 0)
dynamical = springs / np.sqrt(np.outer(masses, masses))
eigenvalues = np.linalg.eigvalsh(dynamical)
scale = omega**2 / eigenvalues[-1]
next_mode = f_thz * math.sqrt(eigenvalues[-2] / eigenvalues[-1])
assert 1e3 / (math.pi * next_mode) > 1.01 * limit_formula
start = np.random.default_rng(1).normal(size=8)
ring_max = []
for factor in (0.99, 1.01):
    x, v, largest = start.copy(), np.zeros(8), 0.0
    for _ in range(300):
        x, v = verlet_step(x, v, factor * limit_formula,
                           lambda q: -scale * (springs @ q) / masses)
        largest = max(largest, np.max(np.abs(x)))
    ring_max.append(largest / np.max(np.abs(start)))
assert ring_max[0] < 10 and ring_max[1] > 1e10

# Anharmonic bond: V = D*(1 - exp(-q))^2, oscillation energy kT
kt_ev = const.k * temperature / const.e
ratio = kt_ev / bond_depth_ev
root = math.sqrt(ratio)
q_in, q_out = -math.log(1 + root), -math.log(1 - root)
phi = (np.arange(400) + 0.5) * math.pi / 400 - math.pi / 2
half = 0.5 * (q_out - q_in)
q = 0.5 * (q_out + q_in) + half * np.sin(phi)
speed = np.sqrt(ratio - (1 - np.exp(-q))**2)
period = 2 * np.sum(half * np.cos(phi) / speed) * math.pi / 400 / omega
f_morse = 1e3 / period
assert abs(f_morse / (f_thz * math.sqrt(1 - ratio)) - 1) < 1e-7
morse_shift = f_morse / f_thz - 1


def morse(q):
    y = math.exp(-q)
    return -omega**2 * y * (1 - y)


f_morse_run, _ = measured_frequency(morse, omega * root, step_fs)
morse_error = f_morse_run / f_morse - 1
assert abs(morse_error / error_2fs - 1) < 0.2
d = 1e-4
curvature = -(morse(q_in + d) - morse(q_in - d)) / (2 * d)
y_in = 1 + root
assert abs(curvature / (omega**2 * (2 * y_in**2 - y_in)) - 1) < 1e-6
local_limit = 2 / math.sqrt(curvature)

# Quantum mean energy from an explicit sum over levels, against coth formula
quantum_ev = const.h * f_thz * 1e12 / const.e
levels = (np.arange(400) + 0.5) * quantum_ev
weights = np.exp(-levels / kt_ev)
quantum_ratio = np.sum(levels * weights) / np.sum(weights) / kt_ev
b = quantum_ev / (2 * kt_ev)
assert abs(quantum_ratio - b / math.tanh(b)) < 1e-10

print(f"frequency f: {f_thz:.1f} THz")
print(f"angular frequency: {omega:.6f} rad/fs")
print(f"true period: {1e3 / f_thz:.2f} fs")
print(f"timestep: {step_fs:.1f} fs")
print(f"steps per true period: {1e3 / f_thz / step_fs:.1f}")
print(f"z = omega*h at this step: {z:.6f}")
print(f"stability limit, bisection: {limit_found:.4f} fs")
print(f"stability limit, 1/(pi f): {limit_formula:.4f} fs")
print(f"limit divided by timestep: {limit_formula / step_fs:.1f}")
print(f"at limit, |x_100|/(h v): {growth_at_limit:.1f}")
print(f"leading error z^2/24: {error_leading:.7f}")
print(f"next term 3z^4/640: {error_second:.2e}")
print(f"full error, arcsine formula: {error_2fs:.7f}")
print(f"error measured from trajectory: {error_run_2fs:.6f}")
print(f"computed frequency: {f_thz * (1 + error_2fs):.5f} THz")
print(f"frequency shift: {1e3 * f_thz * error_2fs:.3f} GHz")
print(f"true periods to one cycle of phase error: {1 / error_2fs:.0f}")
print(f"time to that phase error: {1 / error_2fs / f_thz:.0f} ps")
for h, error_run, error_formula in rows:
    print(f"step {h:.0f} fs: relative error measured {error_run:.6f},"
          f" formula {error_formula:.6f}")
print(f"energy swing at 2 fs, fraction of maximum: {swing:.6f}")
print(f"ring, next-fastest mode: {next_mode:.3f} THz")
print(f"ring, growth factor at 0.99 limit: {ring_max[0]:.2f}")
print(f"ring, growth factor at 1.01 limit: {ring_max[1]:.1e}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kt_ev:.4f} eV")
print(f"Morse bond depth: {bond_depth_ev:.1f} eV")
print(f"Morse frequency at energy kT: {f_morse:.4f} THz")
print(f"relative anharmonic shift: {morse_shift:.5f}")
print(f"anharmonic shift / Verlet error: {abs(morse_shift) / error_2fs:.1f}")
print(f"Verlet error on Morse bond at 2 fs: {morse_error:.6f}")
print(f"local limit at inner turning point: {local_limit:.1f} fs")
print(f"vibrational quantum hf: {quantum_ev:.4f} eV")
print(f"quantum / classical mean energy: {quantum_ratio:.4f}")
print("checks complete")
```

It prints:

```
frequency f: 7.5 THz
angular frequency: 0.047124 rad/fs
true period: 133.33 fs
timestep: 2.0 fs
steps per true period: 66.7
z = omega*h at this step: 0.094248
stability limit, bisection: 42.4413 fs
stability limit, 1/(pi f): 42.4413 fs
limit divided by timestep: 21.2
at limit, |x_100|/(h v): 100.0
leading error z^2/24: 0.0003701
next term 3z^4/640: 3.70e-07
full error, arcsine formula: 0.0003705
error measured from trajectory: 0.000370
computed frequency: 7.50278 THz
frequency shift: 2.779 GHz
true periods to one cycle of phase error: 2699
time to that phase error: 360 ps
step 1 fs: relative error measured 0.000093, formula 0.000093
step 2 fs: relative error measured 0.000370, formula 0.000370
step 4 fs: relative error measured 0.001486, formula 0.001486
step 30 fs: relative error measured 0.110616, formula 0.110614
step 40 fs: relative error measured 0.305051, formula 0.305036
energy swing at 2 fs, fraction of maximum: 0.002221
ring, next-fastest mode: 6.981 THz
ring, growth factor at 0.99 limit: 1.21
ring, growth factor at 1.01 limit: 2.0e+35
temperature: 600 K
thermal energy kT: 0.0517 eV
Morse bond depth: 2.0 eV
Morse frequency at energy kT: 7.4024 THz
relative anharmonic shift: -0.01301
anharmonic shift / Verlet error: 35.1
Verlet error on Morse bond at 2 fs: 0.000346
local limit at inner turning point: 34.3 fs
vibrational quantum hf: 0.0310 eV
quantum / classical mean energy: 1.0298
checks complete
```
